# The six orthorhombic sets of Stevens parameters: transformation, standardisation and checksums: test program

```python
# Orthorhombic crystal field H = sum B_k^q O_k^q (Stevens operators, k=2,4,6, q=0,2,..,k).
# Frame label 'abc': new x,y,z lie along old axes a,b,c.  Claim: B'_k = M_k(abc) B_k with
# M = 1, A, T, TA, AT, ATA for xyz, yxz, xzy, yzx, zxy, zyx; A (swap x,y) = diag((-1)^(q/2)),
# T (swap y,z) as typed below.  lam = B22/B20; generically one set has 0<lam'<1, the one with
# |Dx|<|Dy|<|Dz|, D = (-B20+B22, -B20-B22, 2 B20).  Energies in micro-Rydberg (uRy).
import itertools
from functools import lru_cache
import numpy as np
import sympy as sp
from numpy.linalg import matrix_power as mpow, eigh, eigvalsh, norm
from scipy import constants
from scipy.special import lpmv

ranks = (2, 4, 6)
labels = ['xyz', 'yxz', 'xzy', 'yzx', 'zxy', 'zyx']
parity = dict(zip(labels, [1, -1, -1, 1, 1, -1]))
T = {2: sp.Matrix([[-1, -1], [-3, 1]]) / 2,
     4: sp.Matrix([[3, 1, 1], [20, 4, -4], [35, -7, 1]]) / 8,
     6: sp.Matrix([[-10, -2, -2, -2], [-105, -17, -5, 15],
                   [-126, -6, 26, -6], [-231, 33, -11, 1]]) / 32}
A = {k: sp.diag(*[(-1) ** i for i in range(k // 2 + 1)]) for k in ranks}
M = {k: dict(zip(labels, [sp.eye(k // 2 + 1), A[k], T[k], T[k] * A[k], A[k] * T[k],
                          A[k] * T[k] * A[k]])) for k in ranks}
Mn = {k: {l: np.array(M[k][l].tolist(), dtype=float) for l in labels} for k in ranks}
R_ = sp.Rational
weights = {2: [1, R_(1, 3)], 4: [1, R_(1, 20), R_(1, 35)],
           6: [1, R_(2, 105), R_(1, 63), R_(2, 231)]}

# ---- harmonic polynomials and exact substitution
x, y, z = sp.symbols('x y z')
r2 = x**2 + y**2 + z**2
c2 = x**2 - y**2
c4 = x**4 - 6*x**2*y**2 + y**4
c6 = x**6 - 15*x**4*y**2 + 15*x**2*y**4 - y**6
P = {2: [3*z**2 - r2, c2],
     4: [35*z**4 - 30*z**2*r2 + 3*r2**2, (7*z**2 - r2)*c2, c4],
     6: [231*z**6 - 315*z**4*r2 + 105*z**2*r2**2 - 5*r2**3,
         (33*z**4 - 18*z**2*r2 + r2**2)*c2, (11*z**2 - r2)*c4, c6]}
terms = {k: [sp.Poly(p, x, y, z).as_dict() for p in P[k]] for k in ranks}
derived = {k: {} for k in ranks}
for k in ranks:
    for p in P[k]:
        assert sp.expand(sum(sp.diff(p, v, 2) for v in (x, y, z))) == 0
    monos = [m for m in itertools.product(range(k + 1), repeat=3) if sum(m) == k]
    C = sp.Matrix([[t.get(m, 0) for t in terms[k]] for m in monos])
    for l in labels:
        sub = {sp.Symbol(old): new for old, new in zip(l, (x, y, z))}
        moved = [sp.Poly(p.subs(sub, simultaneous=True), x, y, z).as_dict() for p in P[k]]
        V = sp.Matrix([[t.get(m, 0) for t in moved] for m in monos])
        sol = (C.T * C).inv() * C.T * V
        assert C * sol == V and sol == M[k][l]
        derived[k][l] = sol
    one = sp.eye(k // 2 + 1)
    dA, dT = derived[k]['yxz'], derived[k]['xzy']
    assert dA**2 == one and dT**2 == one and (dA * dT)**3 == one and dA * dT != one
    W = sp.diag(*weights[k])
    assert all(derived[k][l].T * W * derived[k][l] == W for l in labels)
u4, u6, v6 = sp.Matrix([[7, 0, 1]]), sp.Matrix([[3, 0, -1, 0]]), sp.Matrix([[0, 11, 0, -5]])
for l in labels:
    assert u4 * derived[4][l] == u4 and u6 * derived[6][l] == u6
    assert v6 * derived[6][l] == parity[l] * v6

# ---- T from Fourier quadrature in the plane z=0
phi = np.arange(64) * 2 * np.pi / 64
s_plane = {2: [-1, 1], 4: [3, -1, 1], 6: [-5, 1, -1, 1]}
for k in ranks:
    f = [sp.lambdify((x, y, z), p, 'numpy') for p in P[k]]
    for i in range(len(f)):
        cs = np.cos(2 * i * phi)
        assert np.allclose(f[i](np.cos(phi), np.sin(phi), 0 * phi), s_plane[k][i] * cs)
        for j in range(len(f)):
            g = f[j](np.cos(phi), 0 * phi, np.sin(phi))
            assert abs(g @ cs / (cs @ cs) / s_plane[k][i] - Mn[k]['xzy'][i, j]) < 1e-12

# ---- maps of lam, interval rule, sorting rule, boundary cases
lam = sp.Symbol('lam')
maps = dict(zip(labels, [lam, -lam, (3 - lam)/(1 + lam), (3 + lam)/(1 - lam),
                         (lam - 3)/(lam + 1), (lam + 3)/(lam - 1)]))
for l in labels:
    b = derived[2][l] * sp.Matrix([1, lam])
    assert sp.simplify(b[1] / b[0] - maps[l]) == 0

def principal(b):
    return np.array([-b[0] + b[1], -b[0] - b[1], 2 * b[0]])

def frame_by_interval(r):
    edges = [(-3, 'zyx'), (-1, 'yzx'), (0, 'yxz'), (1, 'xyz'), (3, 'xzy'), (np.inf, 'zxy')]
    return next(l for e, l in edges if r < e)

def frame_by_sorting(b):
    return ''.join('xyz'[i] for i in np.argsort(np.abs(principal(b))))

rng = np.random.default_rng(1)
seen = set()
for _ in range(2000):
    b = rng.normal(size=2)
    good = [l for l in labels if 0 <= (Mn[2][l] @ b)[1] / (Mn[2][l] @ b)[0] <= 1]
    assert good == [frame_by_interval(b[1] / b[0])] == [frame_by_sorting(b)]
    seen.add(good[0])
assert len(seen) == 6
for b in [(1, 0), (1, 3), (1, -3), (1, 1), (1, -1), (0, 1)]:
    sets = {l: derived[2][l] * sp.Matrix(b) for l in labels}
    good = [l for l, v in sets.items() if v[0] != 0 and 0 <= v[1] / v[0] <= 1]
    assert len(good) == 2
    s1, s2 = sets[good[0]], sets[good[1]]
    if s1[1] == 0:
        assert s1 == s2
        assert all(derived[k][good[1]] == A[k] * derived[k][good[0]] for k in ranks)
    else:
        assert s1[1] == s1[0] and s1 == -s2

# ---- Wybourne ratio: W0 C20 + W2 (C22 + C2-2) fitted by P20, P22
th, ph = rng.uniform(0.1, 3.0, 20), rng.uniform(0, 6.28, 20)
W0, W2 = 1.3, 0.4
pot = W0 * lpmv(0, 2, np.cos(th)) + W2 * 2 * np.cos(2*ph) * lpmv(2, 2, np.cos(th)) / np.sqrt(24)
basis = np.array([3 * np.cos(th)**2 - 1, np.sin(th)**2 * np.cos(2 * ph)]).T
fit = np.linalg.lstsq(basis, pot, rcond=None)[0]
wyb_factor = (W2 / W0) / (fit[1] / fit[0])
assert abs(wyb_factor - 1 / np.sqrt(6)) < 1e-12

# ---- operators
def spin(J):
    m = np.arange(J, -J - 1, -1)
    Jp = np.diag(np.sqrt(J * (J + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return np.array([(Jp + Jp.T) / 2, (Jp - Jp.T) / 2j, np.diag(m).astype(complex)])

def stevens(Jv):
    n = Jv.shape[1]
    X, E = (n * n - 1) / 4, np.eye(n)
    Jp, Jm = Jv[0] + 1j * Jv[1], Jv[0] - 1j * Jv[1]
    Z2 = Jv[2] @ Jv[2]
    Z4, Z6 = Z2 @ Z2, Z2 @ Z2 @ Z2
    L = lambda q: mpow(Jp, q) + mpow(Jm, q)
    ac = lambda a, b: (a @ b + b @ a) / 4
    return {2: [3*Z2 - X*E, L(2) / 2],
            4: [35*Z4 - (30*X - 25)*Z2 + (3*X*X - 6*X)*E, ac(7*Z2 - (X + 5)*E, L(2)), L(4) / 2],
            6: [231*Z6 - (315*X - 735)*Z4 + (105*X*X - 525*X + 294)*Z2
                + (-5*X**3 + 40*X*X - 60*X)*E,
                ac(33*Z4 - (18*X + 123)*Z2 + (X*X + 10*X + 102)*E, L(2)),
                ac(11*Z2 - (X + 38)*E, L(4)), L(6) / 2]}

def hamiltonian(B, O):
    return sum(b * o for k in ranks for b, o in zip(B[k], O[k]))

def project(H, O):
    B = {k: np.array([np.vdot(o, H).real / np.vdot(o, o).real for o in O[k]]) for k in ranks}
    return B, norm(H - hamiltonian(B, O)) / norm(H)

def transform(B, l2, l46):
    return {k: Mn[k][l2 if k == 2 else l46] @ B[k] for k in ranks}

B = {2: np.array([20.0, -40.0]), 4: np.array([0.2, -1.0, 0.8]),
     6: np.array([0.004, 0.02, -0.05, 0.03])}
for J in (7.5, 4.0):
    Jv = spin(J)
    O = stevens(Jv)

    @lru_cache(maxsize=None)
    def sym(a, b, c):
        if a + b + c == 0:
            return np.eye(Jv.shape[1], dtype=complex)
        out = 0
        if a: out = out + a * Jv[0] @ sym(a - 1, b, c)
        if b: out = out + b * Jv[1] @ sym(a, b - 1, c)
        if c: out = out + c * Jv[2] @ sym(a, b, c - 1)
        return out / (a + b + c)

    for k in ranks:
        for o, t, w in zip(O[k], terms[k], weights[k]):
            s = sum(float(c) * sym(*m) for m, c in t.items())
            assert norm(s - o) < 1e-10 * norm(o)
            assert abs(norm(o)**2 / norm(O[k][0])**2 - float(w)) < 1e-11
    D = principal(B[2])
    H2 = B[2][0] * O[2][0] + B[2][1] * O[2][1]
    assert norm(H2 - sum(d * j @ j for d, j in zip(D, Jv))) < 1e-11 * norm(H2)
    H = hamiltonian(B, O)
    count = dict.fromkeys(labels, 0)
    for perm in itertools.permutations(range(3)):
        for sg in itertools.product((1, -1), repeat=3):
            R = np.array([s * np.eye(3)[p] for s, p in zip(sg, perm)])
            if np.linalg.det(R) < 0:
                continue
            l = ''.join('xyz'[p] for p in perm)
            Bp, res = project(H, stevens(np.einsum('ij,jab->iab', R, Jv)))
            ref = transform(B, l, l)
            assert res < 1e-11
            assert all(norm(Bp[k] - ref[k]) < 1e-10 * norm(B[k]) for k in ranks)
            count[l] += 1
    assert all(c == 4 for c in count.values())
    for a in (0.3, np.pi / 4):
        R = np.array([[np.cos(a), np.sin(a), 0], [-np.sin(a), np.cos(a), 0], [0, 0, 1]])
        assert project(H, stevens(np.einsum('ij,jab->iab', R, Jv)))[1] > 0.05
    for l in labels:
        e = eigvalsh(hamiltonian(transform(B, l, l), O))
        assert np.max(np.abs(e - eigvalsh(H))) < 1e-11 * norm(H)

# ---- worked example, J = 4 (last pass of the loop)
std = frame_by_interval(B[2][1] / B[2][0])
assert std == frame_by_sorting(B[2])
inverse = next(l for l in labels if M[6][l] * M[6][std] == sp.eye(4))
Bs = transform(B, std, std)
Hs = hamiltonian(Bs, O)
e0, v0 = eigh(H)
es, vs = eigh(Hs)
assert e0[1] - e0[0] > 1e-6
mom0 = np.array([(v0[:, 0].conj() @ j @ j @ v0[:, 0]).real for j in Jv])
moms = np.array([(vs[:, 0].conj() @ j @ j @ vs[:, 0]).real for j in Jv])
assert np.allclose(moms, mom0[['xyz'.index(c) for c in std]], atol=1e-6)
S = lambda b: [sum(float(w) * v * v for w, v in zip(weights[k], b[k])) for k in ranks]
errors = {}
for name, l46 in (('rank 2 only', 'xyz'), ('inverse cycle on 4,6', inverse)):
    Bw = transform(B, std, l46)
    errors[name] = np.max(np.abs(eigvalsh(hamiltonian(Bw, O)) - e0))
    assert errors[name] > 1.0 and np.allclose(S(Bw), S(B), rtol=1e-12)
h = 50.0
ez_old = eigvalsh(H + h * Jv[0])
ez_new = eigvalsh(Hs + h * Jv[std.index('x')])
ez_bad = eigvalsh(Hs + h * Jv[0])
assert np.max(np.abs(ez_old - ez_new)) < 1e-9 and np.max(np.abs(ez_old - ez_bad)) > 1.0

cm = constants.Rydberg / 100 * 1e-6
row = lambda v, f='.6g': ' '.join(format(float(a) + 0.0, f) for a in v)
for k, den in ((2, 2), (4, 8), (6, 32)):
    print(f'{den}*T{k} =', (den * derived[k]['xzy']).tolist())
print(f'J = {J:g}; input set is frame xyz; 1 uRy = {cm:.6f} cm^-1')
print('Dx Dy Dz input (uRy):', row(principal(B[2])))
for l in labels:
    b = transform(B, l, l)
    print(f'{l} B20 B22 (uRy): {row(b[2])}; lam = {b[2][1] / b[2][0]:.6g}')
    print(f'{l} B40 B42 B44 (uRy): {row(b[4])}')
    print(f'{l} B60 B62 B64 B66 (uRy): {row(b[6])}')
print('standard frame:', std, '; inverse cycle:', inverse)
print('Dx Dy Dz standard (uRy):', row(principal(Bs[2])))
ls = Bs[2][1] / Bs[2][0]
print(f'standard lam = {ls:.6f}, E/D = {ls / 3:.6f}, Wybourne ratio = {ls * wyb_factor:.6f}')
print(f'Wybourne upper bound = {wyb_factor:.6f}')
print('S2 S4 S6 input (uRy^2):', row(S(B)))
print('S2 S4 S6 standard (uRy^2):', row(S(Bs)))
for name, b in (('input', B), ('standard', Bs), ('xzy', transform(B, 'xzy', 'xzy'))):
    lin = [7*b[4][0] + b[4][2], 3*b[6][0] - b[6][2], 11*b[6][1] - 5*b[6][3]]
    print(f'7B40+B44, 3B60-B64, 11B62-5B66 {name} (uRy): {row(lin)}')
print('levels 1-5 (uRy):', row(e0[:5], '.3f'))
print('levels 6-9 (uRy):', row(e0[5:], '.3f'))
print(f'lowest gap = {e0[1] - e0[0]:.4f} uRy')
print(f'total splitting = {e0[-1] - e0[0]:.3f} uRy = {(e0[-1] - e0[0]) * cm:.3f} cm^-1')
for name, err in errors.items():
    print(f'largest level error, {name}: {err:.3f} uRy')
print('ground <Jx2> <Jy2> <Jz2> input:', row(mom0, '.4f'))
print('ground <Jx2> <Jy2> <Jz2> standard:', row(moms, '.4f'))
print(f'Zeeman term h = {h:g} uRy; old x is new {"xyz"[std.index("x")]}')
print(f'ground level, h along old x, input set: {ez_old[0]:.3f} uRy')
print(f'ground level, matching new axis, standard set: {ez_new[0]:.3f} uRy')
print(f'ground level, unpermuted axis x, standard set: {ez_bad[0]:.3f} uRy')
for k in ranks:
    print(f'standard rank {k} (cm^-1):', row(Bs[k] * cm, '.5g'))
print('success')
```

It prints:

```
2*T2 = [[-1, -1], [-3, 1]]
8*T4 = [[3, 1, 1], [20, 4, -4], [35, -7, 1]]
32*T6 = [[-10, -2, -2, -2], [-105, -17, -5, 15], [-126, -6, 26, -6], [-231, 33, -11, 1]]
J = 4; input set is frame xyz; 1 uRy = 0.109737 cm^-1
Dx Dy Dz input (uRy): -60 20 40
xyz B20 B22 (uRy): 20 -40; lam = -2
xyz B40 B42 B44 (uRy): 0.2 -1 0.8
xyz B60 B62 B64 B66 (uRy): 0.004 0.02 -0.05 0.03
yxz B20 B22 (uRy): 20 40; lam = 2
yxz B40 B42 B44 (uRy): 0.2 1 0.8
yxz B60 B62 B64 B66 (uRy): 0.004 -0.02 -0.05 -0.03
xzy B20 B22 (uRy): 10 -50; lam = -5
xzy B40 B42 B44 (uRy): 0.05 -0.4 1.85
xzy B60 B62 B64 B66 (uRy): -0.00125 -0.001875 -0.06575 0.009875
yzx B20 B22 (uRy): -30 -10; lam = 0.333333
yzx B40 B42 B44 (uRy): 0.3 0.6 0.1
yzx B60 B62 B64 B66 (uRy): 0.005 -0.00875 -0.047 -0.03325
zxy B20 B22 (uRy): 10 50; lam = 5
zxy B40 B42 B44 (uRy): 0.05 0.4 1.85
zxy B60 B62 B64 B66 (uRy): -0.00125 0.001875 -0.06575 -0.009875
zyx B20 B22 (uRy): -30 10; lam = -0.333333
zyx B40 B42 B44 (uRy): 0.3 -0.6 0.1
zyx B60 B62 B64 B66 (uRy): 0.005 0.00875 -0.047 0.03325
standard frame: yzx ; inverse cycle: zxy
Dx Dy Dz standard (uRy): 20 40 -60
standard lam = 0.333333, E/D = 0.111111, Wybourne ratio = 0.136083
Wybourne upper bound = 0.408248
S2 S4 S6 input (uRy^2): 933.333 0.108286 7.10938e-05
S2 S4 S6 standard (uRy^2): 933.333 0.108286 7.10938e-05
7B40+B44, 3B60-B64, 11B62-5B66 input (uRy): 2.2 0.062 0.07
7B40+B44, 3B60-B64, 11B62-5B66 standard (uRy): 2.2 0.062 0.07
7B40+B44, 3B60-B64, 11B62-5B66 xzy (uRy): 2.2 0.062 -0.07
levels 1-5 (uRy): -779.699 -612.642 -592.137 -588.215 73.497
levels 6-9 (uRy): 233.820 449.059 906.635 909.682
lowest gap = 167.0570 uRy
total splitting = 1689.380 uRy = 185.388 cm^-1
largest level error, rank 2 only: 283.468 uRy
largest level error, inverse cycle on 4,6: 391.229 uRy
ground <Jx2> <Jy2> <Jz2> input: 8.9947 5.3024 5.7029
ground <Jx2> <Jy2> <Jz2> standard: 5.3024 5.7029 8.9947
Zeeman term h = 50 uRy; old x is new z
ground level, h along old x, input set: -867.744 uRy
ground level, matching new axis, standard set: -867.744 uRy
ground level, unpermuted axis x, standard set: -810.061 uRy
standard rank 2 (cm^-1): -3.2921 -1.0974
standard rank 4 (cm^-1): 0.032921 0.065842 0.010974
standard rank 6 (cm^-1): 0.00054869 -0.0009602 -0.0051577 -0.0036488
success
```
